# Chiral Landau Level, Anomaly Rate and Longitudinal Magnetoconductivity of Weyl Nodes: a numerical check

```python
"""
Weyl node of chirality chi = +1 or -1 in a magnetic field B along z:
    H = chi * v * sigma.(p + e A),   electron charge -e, e > 0.
Results under test:
  zeroth Landau level      eps0 = -chi * hbar * v * kz
  pumping rate per node    dn/dt = chi * e^2 E.B / (4 pi^2 hbar^2)
  chiral conductivity of a pair of nodes, E parallel to B, weak field:
      dsigma = e^4 v^3 B^2 tau / (4 pi^2 hbar (mu^2 + (pi kB T)^2 / 3))
mu: chemical potential from the node, tau: decay time of n(+) - n(-),
tau1: relaxation time of the velocity, much shorter than tau.
Each node is assumed to equilibrate in energy well before its electrons
scatter to the other node.
Model tests use hbar = v = e = 1; the worked example uses SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, solve

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)
pi = np.pi


# ---- Landau levels from the Hamiltonian on a grid (magnetic length = 1)
def grid_levels(chi, kappa, window=3.0, size=80):
    step = np.sqrt(2 * pi / size)
    index = np.arange(size)
    x = (index - (size - 1) / 2) * step
    diff = index[:, None] - index[None, :]
    safe = np.where(diff == 0, 1, diff)
    sign = 1.0 - 2.0 * (np.abs(diff) % 2)
    derivative = np.where(diff == 0, 0.0, sign / (step * safe))
    ham = chi * (np.kron(SX, -1j * derivative) + np.kron(SY, np.diag(x))
                 + kappa * np.kron(SZ, np.eye(size)))
    energy, vec = np.linalg.eigh(ham)
    vec = vec.reshape(2, size, -1)
    # A square matrix must hold a false partner of the zero mode. It
    # alternates in sign from point to point; physical states are smooth.
    smooth = np.sum(vec[:, :-1].conj() * vec[:, 1:], axis=(0, 1)).real
    return energy[(smooth > 0) & (np.abs(energy) < window)]


for chi in (1, -1):
    for kappa in (-0.6, 0.3, 0.6):
        upper = [np.sqrt(kappa**2 + 2 * n) for n in range(1, 5)]
        expected = np.sort([-chi * kappa] + upper + [-u for u in upper])
        found = grid_levels(chi, kappa)
        assert len(found) == len(expected)
        assert np.allclose(found, expected, atol=1e-7)

print("Landau levels on a grid, energies in hbar v / magnetic length")
for chi in (1, -1):
    for kappa in (-0.6, 0.6):
        found = grid_levels(chi, kappa)
        middle = found[np.argmin(np.abs(found))]
        print(f"  chi={chi:+d}, kz*lB={kappa:+.1f}: zeroth level {middle:+.6f}")


# ---- Spectral flow in a lattice model with nodes at kz = +pi/2, -pi/2
def negative_counts(flux_quanta, length, kz_values):
    sites = length**2
    phi = flux_quanta / sites
    tx = np.zeros((sites, sites), complex)
    ty = np.zeros((sites, sites), complex)
    for x in range(length):
        for y in range(length):
            row = x * length + y
            seam = -2 * pi * phi * length * y if x == length - 1 else 0.0
            tx[row, ((x + 1) % length) * length + y] = np.exp(1j * seam)
            ty[row, x * length + (y + 1) % length] = np.exp(
                2j * pi * phi * x)
    # the same flux must pass through every plaquette, seams included
    assert np.allclose(tx @ ty, np.exp(2j * pi * phi) * ty @ tx)
    sin_x, sin_y = [(t - t.conj().T) / 2j for t in (tx, ty)]
    cos_sum = (tx + tx.conj().T + ty + ty.conj().T) / 2
    one = np.eye(sites)
    base = (np.kron(SX, sin_x) + np.kron(SY, sin_y)
            + np.kron(SZ, 2 * one - cos_sum))
    mass = np.kron(SZ, one)
    return np.array([np.sum(np.linalg.eigvalsh(base - np.cos(k) * mass) < 0)
                     for k in kz_values])


LENGTH, NK, SHIFT = 10, 60, 3
kz = -pi + (np.arange(NK) + 0.5) * 2 * pi / NK
print(f"Lattice {LENGTH}x{LENGTH}, {NK} kz values, shift of {SHIFT} kz steps")
for quanta in (1, 2, 3):
    count = negative_counts(quanta, LENGTH, kz)
    # the electric force lowers kz: electrons at kz[j+SHIFT] reach kz[j]
    gain = np.roll(count, -SHIFT) - count
    plus, minus = gain[kz > 0].sum(), gain[kz < 0].sum()
    field = 2 * pi * quanta / LENGTH**2
    impulse = 2 * pi * SHIFT / NK
    law = field * impulse / (4 * pi**2)
    assert np.isclose(plus / (LENGTH**2 * NK), law, rtol=1e-12)
    assert np.isclose(minus / (LENGTH**2 * NK), -law, rtol=1e-12)
    inside = count[np.argmin(np.abs(kz))]
    print(f"  flux quanta {quanta}: negative levels {inside} midway between nodes,"
          f" {count[0]} outside; gain {plus:+d} and {minus:+d} electrons")


# ---- Berry flux of the upper band through a sphere around the node
def berry_flux(chi, n_theta=30, n_phi=60):
    state = np.zeros((n_theta + 1, n_phi, 2), complex)
    for a, theta in enumerate(np.linspace(0, pi, n_theta + 1)):
        for b in range(n_phi):
            angle = 2 * pi * b / n_phi
            ham = chi * (np.sin(theta) * np.cos(angle) * SX
                         + np.sin(theta) * np.sin(angle) * SY
                         + np.cos(theta) * SZ)
            state[a, b] = np.linalg.eigh(ham)[1][:, 1]
    nxt = np.roll(state, -1, axis=1)

    def link(left, right):
        return np.sum(left.conj() * right, axis=-1)

    loop = (link(state[:-1], state[1:]) * link(state[1:], nxt[1:])
            * link(nxt[1:], nxt[:-1]) * link(nxt[:-1], state[:-1]))
    return -np.angle(loop).sum()


for chi in (1, -1):
    flux = berry_flux(chi)
    semiclassical_rate = -flux / (2 * pi)**3
    assert np.isclose(semiclassical_rate, chi / (4 * pi**2), rtol=1e-9)
    print(f"Berry flux, upper band, chi={chi:+d}: {flux / (2*pi):+.6f} x 2 pi")


# ---- Kinetic equation over explicit Landau-level states
def level_states(field, mu, temp, chi):
    """Thermal weights and velocities; kz step = temp is converged."""
    top = mu + 13 * temp
    half = int(top / temp) + 1
    k = np.arange(-half, half + 1) * temp
    energies, velocities = [-chi * k], [-chi * np.ones_like(k)]
    n = 1
    while np.sqrt(2 * n * field) < top:
        eps = np.sqrt(k**2 + 2 * n * field)
        energies.append(eps)
        velocities.append(k / eps)
        n += 1
    eps, vel = np.concatenate(energies), np.concatenate(velocities)
    keep = np.abs(eps - mu) < 13 * temp
    eps, vel = eps[keep], vel[keep]
    minus_df = 1 / (4 * temp * np.cosh((eps - mu) / (2 * temp))**2)
    return field / (2 * pi) * temp / (2 * pi) * minus_df, vel


def kinetic_solution(field, mu, temp, inter, spread, rng):
    """Conductivity and slowest decay time for given scattering rates."""
    w_p, v_p = level_states(field, mu, temp, 1)
    w_m, v_m = level_states(field, mu, temp, -1)
    w, vel = np.concatenate([w_p, w_m]), np.concatenate([v_p, v_m])
    node = np.concatenate([np.ones(len(w_p)), -np.ones(len(w_m))])
    rand = rng.uniform(1 - spread, 1 + spread, (len(w), len(w)))
    rates = (rand + rand.T) / 2
    rates *= np.where(node[:, None] == node[None, :], 1.0, inter)
    root = np.sqrt(w)
    relax = np.diag(rates @ w) - root[:, None] * rates * root[None, :]
    slow = eigh(relax, eigvals_only=True, subset_by_index=[0, 1])
    # the added term only fixes the total particle number
    shift = solve(relax + np.outer(root, root), root * vel)
    return np.sum(root * vel * shift), 1 / slow[1], w, vel, node


rng = np.random.default_rng(7)
MU, TEMP = 10.0, 1.0
thermal_mu2 = MU**2 + (pi * TEMP)**2 / 3
print("Kinetic equation, random rates, hbar=v=e=1, mu=10, kT=1")
per_tau = {}
for field in (10.0, 20.0):
    sigma, tau, w, vel, node = kinetic_solution(
        field, MU, TEMP, 1e-7, 0.5, rng)
    per_tau[field] = sigma / tau
    law = field**2 / (4 * pi**2 * thermal_mu2)
    assert abs(sigma / tau / law - 1) < 0.01  # finite-field corrections
    print(f"  B={field:.0f}: solved / B^2 law = {sigma / tau / law:.4f}")
    if field == 10.0:
        drude_weight = 2 * thermal_mu2 / (2 * pi**2) / 3
        assert abs(np.sum(w * vel**2) / drude_weight - 1) < 0.01
growth = per_tau[20.0] / per_tau[10.0]
assert abs(growth - 4) < 0.05
print(f"  growth of sigma/tau when B doubles: {growth:.3f}")

sigma, tau, w, vel, node = kinetic_solution(20.0, 2.0, 0.3, 1e-7, 0.5, rng)
linear = 20.0 / (2 * pi**2)
assert abs(sigma / tau / linear - 1) < 1e-3
print(f"  zeroth level only, lower mu and kT: solved / linear law = {sigma/tau/linear:.5f}")

# uniform rates: Drude part with tau1, chiral part with tau
INTER = 0.05
sigma, tau, w, vel, node = kinetic_solution(20.0, MU, TEMP, INTER, 0.0, rng)
weight = w[node > 0].sum()
tau1 = 1 / ((1 + INTER) * weight)
tau_node = 1 / (2 * INTER * weight)
mean_part = sum(np.sum((w * vel)[node == s])**2 / weight for s in (1, -1))
split = tau1 * (np.sum(w * vel**2) - mean_part) + tau_node * mean_part
assert np.isclose(tau, tau_node, rtol=1e-8)
assert np.isclose(sigma, split, rtol=1e-8)
print(f"  uniform rates, tau/tau1={tau_node / tau1:.2f}:"
      f" solved / two-time formula = {sigma / split:.8f}")

# ---- Worked example in SI units
e, h, hbar, kB = const.e, const.h, const.hbar, const.k
meV = 1e-3 * e
v, mu, temperature = 4e5, 50 * meV, 20.0
tau, tau1, efield, bfield = 100e-12, 1e-12, 100.0, 1.0
kT = kB * temperature


def compressibility(field):
    """dn/dmu of one node, summed over thermally weighted Landau levels."""
    def minus_df(eps):
        return 1 / (4 * kT * np.cosh((eps - mu) / (2 * kT))**2)
    top = mu + 30 * kT
    step = kT / 4
    u = np.arange(-int(top / step) - 1, int(top / step) + 2) * step
    gap2 = 2 * hbar * e * field * v**2
    total = np.sum(minus_df(u)) * step
    for n in range(1, int(top**2 / gap2) + 2):
        eps = np.sqrt(u**2 + n * gap2)
        total += np.sum(minus_df(eps) + minus_df(-eps)) * step
    return e * field / (h * h * v) * total


def response(field):
    rate = (e / h)**2 * efield * field
    imbalance = rate * tau
    dmu = imbalance / compressibility(field)
    current = 2 * (e / h)**2 * field * dmu
    return rate, imbalance, dmu, current, current / efield


def square_law(field):
    return (e**4 * v**3 * field**2 * tau
            / (4 * pi**2 * hbar * (mu**2 + (pi * kT)**2 / 3)))


rate, imbalance, dmu, current, dsigma = response(bfield)
k_fermi = mu / (hbar * v)
density = k_fermi**3 / (6 * pi**2)
dos0 = (mu**2 + (pi * kT)**2 / 3) / (2 * pi**2 * (hbar * v)**3)
drude = e**2 * tau1 * 2 * dos0 * v**2 / 3
print("Worked example, one pair of nodes")
print(f"  v = {v:.1e} m/s, mu = {mu/meV:.0f} meV, T = {temperature:.0f} K,"
      f" kT = {kT/meV:.3f} meV")
print(f"  tau = {tau*1e12:.0f} ps, tau1 = {tau1*1e12:.0f} ps,"
      f" E = {efield:.0f} V/m, B = {bfield:.0f} T")
print(f"  magnetic length = {np.sqrt(hbar/(e*bfield))*1e9:.2f} nm")
print(f"  bottom of level n=1 = {v*np.sqrt(2*hbar*e*bfield)/meV:.2f} meV")
print(f"  2 hbar e B v^2 / mu^2 = {2*hbar*e*bfield*v**2/mu**2:.4f}")
print(f"  field above which only n=0 crosses mu = {mu**2/(2*hbar*e*v**2):.2f} T")
print(f"  degeneracy eB/h = {e*bfield/h:.4e} 1/m^2")
print(f"  Fermi wavenumber = {k_fermi:.4e} 1/m")
print(f"  T=0, B=0 electron density per node = {density:.4e} 1/m^3")
print(f"  pumping rate per node = {rate:.4e} 1/(m^3 s)")
print(f"  density shift per node = {imbalance:.4e} 1/m^3")
print(f"  dn/dmu per node = {compressibility(bfield)*meV:.4e} 1/(m^3 meV)")
print(f"  chemical potential shift per node = {dmu/meV:.5f} meV")
print(f"  chiral current density = {current:.4e} A/m^2")
print(f"  chiral conductivity = {dsigma:.4e} S/m = {dsigma/100:.2f} S/cm")
print(f"  zero-field Drude conductivity = {drude:.4e} S/m")
print(f"  ratio chiral / Drude = {dsigma/drude:.4f}")
print("Chiral conductivity from Landau levels against B^2 law, S/m")
for field in (1.0, 2.0, 4.0):
    full, law = response(field)[4], square_law(field)
    if field <= 2.0:
        assert abs(full / law - 1) < 0.01  # oscillations smoothed by kT
    print(f"  B = {field:.0f} T: {full:.4e}, {law:.4e}, ratio {full/law:.4f}")
full = response(25.0)[4]
linear = 2 * e**3 * v * 25.0 * tau / h**2
assert abs(full / linear - 1) < 0.01
print(f"  B = 25 T: {full:.4e}, linear law {linear:.4e},"
      f" B^2 law {square_law(25.0):.4e}")
print("no test failed")
```

Printed output:

```
Landau levels on a grid, energies in hbar v / magnetic length
  chi=+1, kz*lB=-0.6: zeroth level +0.600000
  chi=+1, kz*lB=+0.6: zeroth level -0.600000
  chi=-1, kz*lB=-0.6: zeroth level -0.600000
  chi=-1, kz*lB=+0.6: zeroth level +0.600000
Lattice 10x10, 60 kz values, shift of 3 kz steps
  flux quanta 1: negative levels 99 midway between nodes, 100 outside; gain +3 and -3 electrons
  flux quanta 2: negative levels 98 midway between nodes, 100 outside; gain +6 and -6 electrons
  flux quanta 3: negative levels 97 midway between nodes, 100 outside; gain +9 and -9 electrons
Berry flux, upper band, chi=+1: -1.000000 x 2 pi
Berry flux, upper band, chi=-1: +1.000000 x 2 pi
Kinetic equation, random rates, hbar=v=e=1, mu=10, kT=1
  B=10: solved / B^2 law = 1.0009
  B=20: solved / B^2 law = 1.0035
  growth of sigma/tau when B doubles: 4.010
  zeroth level only, lower mu and kT: solved / linear law = 1.00000
  uniform rates, tau/tau1=10.50: solved / two-time formula = 1.00000000
Worked example, one pair of nodes
  v = 4.0e+05 m/s, mu = 50 meV, T = 20 K, kT = 1.723 meV
  tau = 100 ps, tau1 = 1 ps, E = 100 V/m, B = 1 T
  magnetic length = 25.66 nm
  bottom of level n=1 = 14.51 meV
  2 hbar e B v^2 / mu^2 = 0.0843
  field above which only n=0 crosses mu = 11.87 T
  degeneracy eB/h = 2.4180e+14 1/m^2
  Fermi wavenumber = 1.8991e+08 1/m
  T=0, B=0 electron density per node = 1.1566e+23 1/m^3
  pumping rate per node = 5.8467e+30 1/(m^3 s)
  density shift per node = 5.8467e+20 1/m^3
  dn/dmu per node = 6.9657e+21 1/(m^3 meV)
  chemical potential shift per node = 0.08394 meV
  chiral current density = 1.5725e+06 A/m^2
  chiral conductivity = 1.5725e+04 S/m = 157.25 S/cm
  zero-field Drude conductivity = 1.1906e+05 S/m
  ratio chiral / Drude = 0.1321
Chiral conductivity from Landau levels against B^2 law, S/m
  B = 1 T: 1.5725e+04, 1.5723e+04, ratio 1.0001
  B = 2 T: 6.2916e+04, 6.2891e+04, ratio 1.0004
  B = 4 T: 2.4459e+05, 2.5157e+05, ratio 0.9723
  B = 25 T: 1.8734e+07, linear law 1.8735e+07, B^2 law 9.8268e+06
no test failed
```
